# Output current of a nondegenerate ballistic transistor at fixed barrier-top charge, part 2

How does the current $I$ of a transistor of width $W$ depend on drain voltage $V$ when the total electron density $n$ at the barrier top, the maximum of potential energy between source and drain, is held fixed? Electrons move classically along $x$ from source to drain, with $y$ across the channel. Each contact is in equilibrium at temperature $T$. With $q>0$ the elementary charge, $u=qV/kT$, and $\eta$ is the source Fermi level minus the barrier top, divided by $kT$.

At the barrier top, $E$ is the kinetic energy, $k_x,k_y$ are the wave numbers, $m_x,m_y$ the masses, and $g$ counts spin and equivalent valleys. The forward and returning streams have densities $n_+,n_-$ and fluxes $\Phi_+,\Phi_-$ per unit width. Without scattering (the ballistic case) and with Boltzmann occupations, $n_+=(N/2)e^\eta$ and $n_-=e^{-u}n_+$, where

$$N=\frac{g\sqrt{m_xm_y}\,kT}{2\pi\hbar^2}.$$

This comes from the density integral over forward states,

$$XY=\frac{\pi\sqrt{m_xm_y}\,kT}{\hbar^2}.$$

The flux integral also weights each state by $\hbar k_x/m_x$. Both streams have mean speed $v_T=\sqrt{2kT/\pi m_x}$, and

$$I=I_{\rm sat}\tanh(u/2),\qquad I_{\rm sat}=Wqnv_T .$$

Numerical integration of the Boltzmann occupations confirmed this law. Holding $n$ fixed requires

$$e^\eta=\frac{2n}{N}\,\frac1{1+e^{-u}},$$

so the barrier falls by $kT\ln[2/(1+e^{-u})]$, which tends to $kT\ln2$, or 17.9 meV at 300 K. If the barrier is fixed instead, the density falls from its zero-voltage value $n_0$ to $n_0/2$ at large $V$.

The MoS2 example has a 10 nm channel, $n=1.0\times10^{12}$ cm$^{-2}$, $T=300$ K, $kT/q=25.85$ mV and $m_x=m_y=0.50$ electron masses. This gives $v_T=7.61\times10^6$ cm/s, $I_{\rm sat}/W=121.9$ µA/µm and a low-bias resistance times width of 424 Ω µm.

Several of the assumptions are now relaxed in turn. The resulting factors are separate estimates and should not be multiplied together.

### Fermi statistics

Two spins and two valleys give $g=4$ and $N=1.08\times10^{13}$ cm$^{-2}$. At saturation all electrons share the forward half of the states, so the filling is measured by $\nu=2n/N=0.185$. This is small but not negligible.

Write $z=e^\eta$ and expand the Fermi function to second order:

$$\frac1{z^{-1}e^{E/kT}+1}=z\,e^{-E/kT}-z^2e^{-2E/kT}+\dots$$

The second term is a Boltzmann distribution at temperature $T/2$. The density integral $XY$ of the first half is proportional to $T$, so this term acquires a factor $\tfrac12$. The flux integral is proportional to $T$ from $k_x$ and to $\sqrt T$ from $k_y$, so there the factor is $2^{-3/2}$. Hence

$$n_+=\frac N2\left(z-\frac{z^2}2\right),\qquad \Phi_+=\frac N2v_T\left(z-\frac{z^2}{2^{3/2}}\right).$$

At saturation $n=n_+$, so $\nu=z-z^2/2$ and, to second order, $z=\nu+\nu^2/2$. Inserting this in the flux and dividing by $nv_T=(N/2)v_T\nu$ gives

$$\frac{I}{I_{\rm sat}}=1+\left(\frac12-\frac1{2^{3/2}}\right)\frac{2n}N=1+0.146\,\frac{2n}{N}.$$

At low bias the returning stream has $z$ replaced by $ze^{-u}\approx z(1-u)$. The difference of the terms in $z$ is $zu$, and that of the terms in $z^2$ is $2z^2u$. The net flux is

$$\Phi=\frac N2v_Tu\left(z-\frac{z^2}{\sqrt2}\right).$$

The density is $n=N(z-z^2/2)$ to leading order in $u$, so $z=n/N+(n/N)^2/2$. Dividing by the Boltzmann flux $nv_Tu/2$ gives

$$\frac{I}{I_{\rm sat}u/2}=1-\left(\frac1{\sqrt2}-\frac12\right)\frac nN=1-0.207\,\frac nN .$$

The signs differ for a physical reason. Exclusion pushes electrons to higher energy, which makes a given density faster and raises the saturation current. At low bias the current depends on how strongly the filling responds to a shift of the Fermi level. Exclusion weakens this response by more than the higher speed makes up.

Numerical integration with full Fermi functions at $n/N=0.005$ gave both coefficients within 2 percent. For the MoS2 example the expansions predict $1+0.146\times0.185=1.027$ and $1-0.207\times0.0926=0.981$. The full integration gives 1.027 at 0.5 V and 0.981 at low bias. Degeneracy is thus a correction of two to three percent here. At ten times the density $2n/N$ would be 1.85. Full Fermi statistics then give 1.28 times the Boltzmann current at saturation and 0.84 times at low bias, so the uncorrected law is no longer accurate. The first corrections, 1.27 and 0.81, still come close.

### Scattering

Let scattering turn an electron of either stream into the other with probability $1/\lambda$ per unit length, in a slab $0<x<\ell$ without field, while both streams keep the speed $v_T$. Forward electrons are lost by backscattering and gained from the returning stream:

$$\frac{d\Phi_+}{dx}=-\frac{\Phi_+-\Phi_-}{\lambda}.$$

The net flux $J=\Phi_+-\Phi_-$ is constant in a steady state, so $\Phi_+(x)=\Phi_0-Jx/\lambda$, with $\Phi_0$ the flux injected by the source. At the far end the drain injects $\Phi_-(\ell)=e^{-u}\Phi_0$. Setting $\Phi_+(\ell)-\Phi_-(\ell)=J$ gives

$$\Phi_0-\frac{J\ell}{\lambda}-e^{-u}\Phi_0=J,$$

$$J=t\,\Phi_0(1-e^{-u}),\qquad t=\frac{\lambda}{\lambda+\ell}.$$

The density at the source end, which stands for the barrier top, follows from the sum of the two fluxes:

$$nv_T=\Phi_0+(\Phi_0-J)=\Phi_0\,(2-t+te^{-u}).$$

Eliminating $\Phi_0$,

$$I=Wqnv_T\,\frac{t(1-e^{-u})}{2-t+te^{-u}} .$$

For $t=1$ the hyperbolic tangent returns. Relative to the ballistic current at the same $n$, the factor is $t$ at low bias and $t/(2-t)$ at saturation. A numerical solution of the two stream equations agreed with this formula in two cases, a slab of 0.5 mean free paths at $u=0.4$ and one of 3 mean free paths at $u=2$. The net flux differed by less than $10^{-7}\,nv_T$.

The mean free path follows from the mobility. The local density is $(\Phi_++\Phi_-)/v_T=(2\Phi_+-J)/v_T$, and its slope is $-2J/\lambda v_T$. Comparison with $J=-D\,dn/dx$ gives $D=\lambda v_T/2$. With the Einstein relation $D=\mu kT/q$ for a nondegenerate gas and a rough mobility $\mu=50$ cm$^2$/Vs,

$$\lambda=\frac{2\mu kT/q}{v_T}=\frac{2(50)(0.02585)}{7.61\times10^6}\ {\rm cm}=3.4\ {\rm nm}.$$

This is shorter than the channel. At low bias, with the whole 10 nm taken as a field-free slab, $t=3.4/13.4=0.25$, and the current is a quarter of the ballistic one. This is the case of a flat channel. With a curved barrier mainly the region near the top matters, and the reduction is milder.

At high drain voltage the field beyond the barrier top sweeps electrons away, and one scattered far downhill seldom has enough energy of motion along $x$ to return. A common estimate counts only the layer over which the potential energy falls by $kT$. I use a model barrier that rises parabolically by $\phi=0.10$ eV over the first 5 nm and falls parabolically by $\phi+qV=0.60$ eV over the last 5 nm. The layer is

$$\ell=(5\ {\rm nm})\sqrt{\frac{0.0259}{0.60}}=1.04\ {\rm nm}.$$

Then $t=3.4/4.44=0.77$ and the saturation factor is $0.766/1.234=0.62$. The choice of layer is a heuristic, not a result derived here. The layer and the mean free path are also both shorter than the thermal electron wavelength $h/\sqrt{2\pi mkT}\approx6$ nm, so a classical picture of scattering inside the layer is itself only a rough guide. Had the whole channel been counted, the factor would have been $0.254/1.746=0.15$.

### Fixed gate voltage is not fixed charge

In a measured output curve the gate voltage is usually held, not the charge. Let $C$ be the gate capacitance per area and $\psi$ the electrostatic potential at the barrier top. Suppose that the drain acts on the barrier like an extra gate voltage $\alpha V$. Then $qn=C(V_g+\alpha V-\psi)$, with $V_g$ measured from a constant reference. Subtract the same relation at $V=0$, where the density is $n_0$:

$$\frac{q(n-n_0)}C=\alpha V-\delta\psi .$$

The barrier lowering is $q\,\delta\psi$. From $e^\eta=(2n/N)/(1+e^{-u})$, now with variable $n$,

$$\delta\psi=\frac{kT}q\left[\ln\frac n{n_0}+\ln\frac2{1+e^{-u}}\right].$$

With $y=n/n_0$ the condition is

$$\frac{qn_0}C\,(y-1)=\alpha V-\frac{kT}q\left[\ln y+\ln\frac2{1+e^{-u}}\right].$$

Take $\alpha=0$ and large $u$. If $qn_0/C\ll kT/q$, the bracket must vanish and $y\to\tfrac12$, which is the fixed barrier of the first half. If $qn_0/C\gg kT/q$, then $y\to1$ and the charge is nearly fixed. The law therefore describes a fixed gate voltage when $\alpha$ is negligible, the charge needs a gate voltage much larger than thermal, and the gas is still nondegenerate. With a thin oxide the last two demands conflict. For the 1.0 nm oxide used below, a gas of $7\times10^{12}$ cm$^{-2}$ would still lose about 7 percent of its charge by full Fermi statistics, although $2n/N$ is already 1.3 there.

The example lies between these limits. An oxide equivalent to 1.0 nm of SiO2 has $C=3.45$ µF/cm$^2$, and $qn_0/C=0.160/3.45$ V $=46$ mV. The density ratios and voltages in the rest of this section use Boltzmann statistics. Without drain coupling, the density at 0.5 V is 0.76 of its zero-bias value. With a rough coupling of 50 mV/V, $\alpha V=25$ mV exceeds the 17.9 mV needed to hold the charge, and the density rises to 1.10 times its initial value. The Boltzmann saturation current changes by the same factors. To keep the density at its zero-bias value, the gate voltage at a drain voltage of 0.5 V would have to be 17.9 mV higher than at zero drain voltage in the first case and 7 mV lower in the second. On the way there, the gate in the second case must first be raised, by up to 13 mV near a drain voltage of 76 mV, because at small $V$ the drain coupling supplies less than the barrier lowering needed.

### Tunnelling and reflection

An electron wave does not simply pass above the barrier and turn back below it. I solved the one-dimensional wave equation for the model barrier at 0.5 V, with a wave incident from the source, to obtain the transmission $\mathcal T(E_x)$ at energy $E_x$ of motion along $x$, measured from the source band edge. Since $(\hbar k_x/m_x)\,dk_x=dE_x/\hbar$, the flux per energy is proportional to $\mathcal T(E_x)S(E_x)$, where $S$ is the source Fermi function integrated over $k_y$. The classical flux is $\int_\phi^\infty S\,dE_x$. Relative to it,

$$\frac{\int_0^\phi\mathcal T S\,dE_x}{\int_\phi^\infty S\,dE_x}=0.26,\qquad
\frac{\int_\phi^\infty(1-\mathcal T)S\,dE_x}{\int_\phi^\infty S\,dE_x}=0.17 .$$

The first is flux gained by tunnelling, the second flux lost by reflection above the top. Halving the number of slices used to represent the barrier changed neither by more than 0.002.

Neither is small, and they partly cancel: the net gain is about 10 percent. This comparison holds the barrier height fixed. The waves also change the density at the barrier top, so the correction at fixed $n$ is not determined by these numbers. The model barrier has corners where it meets the contacts, and I have not separated their share of the reflection from that of the top. The sum of the two effects, not their small difference, is the safer measure of how far the classical picture can be trusted at 10 nm.

### Contacts, valleys, temperature and fields

Two contacts of a rough 500 Ω µm each add 1000 Ω µm to the intrinsic 424 Ω µm. At low bias and fixed $n$ the current for a given external voltage falls to $424/1424=0.30$ of the ballistic value. At saturation the contacts drop 122 mV. Of the 0.5 V applied, 0.38 V remains across the channel, enough for saturation. Half of the drop lies at the source, however, and reduces the gate-to-source voltage by 61 mV. Without drain coupling, this is what the gate must supply if $n$ is to be kept. With the coupling of 50 mV/V it must supply about 6 mV more, because the drain voltage across the channel is 122 mV smaller.

MoS2 has six further valleys, taken here to lie a rough 0.15 eV higher. With equal masses their population relative to the two lowest is $(6/2)e^{-0.15/0.02585}=0.009$. If their mass along the current differed from that of the lowest valleys, a larger population would change the mean speed $v_T$ but not the hyperbolic tangent. In the Boltzmann regime each valley's density and flux carry the same factor $e^\eta$, so the valley shares do not depend on voltage.

At 358 K and the same $n$, the saturation current is 133 µA/µm, larger by $\sqrt{358/300}=1.09$.

The mean channel field is 0.5 V over 10 nm, or 0.5 MV/cm. In the model barrier the field is largest at the drain end, where it reaches 2.4 MV/cm. An electron leaving the barrier top gains 0.60 eV on its way to the drain, well below the band gap of roughly 2 eV, so it cannot create an electron-hole pair by impact. This gain is, however, well above the 0.15 eV spacing of the upper valleys, so on the drain side a single parabolic valley is no longer a good description. The classical ballistic law does not depend on the bands there, but the scattering and wave estimates above assume that simple band. The channel charge alone produces 0.46 MV/cm in the equivalent oxide, far below the rough 10 MV/cm at which SiO2 breaks down.

### Beside a real device

The mass, the thin gate insulator and the 10 nm length are in the range of scaled monolayer MoS2 transistors. The density is low: such devices are driven to roughly $10^{13}$ cm$^{-2}$ when fully on, where the gas is degenerate. The contact resistance is on the favourable side. Scattering is not negligible, and at 10 nm neither are tunnelling and reflection. With the rough mobility used here, scattering lowers the low-bias conductance to a quarter if the channel is flat. The layer estimate lowers the saturation current from 122 to about 76 µA/µm at the same density, but this figure depends on the heuristic choice of layer and shows only that the reduction is substantial. The value of 122 µA/µm is therefore a classical ballistic reference for this density, not a forecast of a measured current. The numerical output lists the main values behind these estimates.

## Computed results

```
INPUTS (MoS2 values rough)
temperature = 300 K
effective mass = 0.50 electron masses
spin times valley degeneracy = 4
barrier-top density n = 1.00e+12 cm^-2
channel length = 10.0 nm
largest drain voltage = 0.50 V
mobility = 50 cm2/Vs
resistance per contact = 500 ohm um
upper-valley spacing = 0.15 eV
barrier above source band edge = 0.10 eV
oxide-equivalent thickness = 1.0 nm
drain coupling = 50 mV/V
BALLISTIC RESULT
largest relative error of tanh law in test = 4.9e-14
thermal voltage kT/q = 25.852 mV
v_T = 7.609e+06 cm/s
I_sat/W = 121.91 uA/um
V = 25 mV: I/I_sat = 0.44906, I/W = 54.74 uA/um
V = 50 mV: I/I_sat = 0.74740, I/W = 91.11 uA/um
V = 100 mV: I/I_sat = 0.95906, I/W = 116.91 uA/um
V = 200 mV: I/I_sat = 0.99913, I/W = 121.80 uA/um
V = 500 mV: I/I_sat = 1.00000, I/W = 121.91 uA/um
low-bias resistance times W = 424.1 ohm um
V for 90 percent of I_sat = 76.1 mV
V for 99 percent of I_sat = 136.8 mV
largest barrier lowering kT ln2 = 17.92 meV
NEGLECTED EFFECTS
N = 1.080e+13 cm^-2
2n/N = 0.1852
Fermi/Boltzmann current, low bias = 0.9811
Fermi/Boltzmann current, 0.5 V = 1.0273
barrier top minus source Fermi level, 0.5 V = 41.2 meV
tunnelling flux / classical flux = 0.2646
reflected flux / classical flux = 0.1656
mean free path = 3.40 nm
length of first kT drop, 0.5 V = 1.04 nm
transmission, low bias = 0.254
transmission, 0.5 V = 0.766
scattered/ballistic current, low bias = 0.254
scattered/ballistic current, 0.5 V = 0.621
gate capacitance = 3.453 uF/cm2
charge ratio at fixed gate, no coupling = 0.764
charge ratio at fixed gate, with coupling = 1.100
drop on both contacts at I_sat = 121.9 mV
upper/lower valley population = 0.0091
I_sat/W at 358 K, same n = 133.17 uA/um
mean channel field = 0.500 MV/cm
equivalent oxide field = 0.464 MV/cm
```
